# Flat-Band Voltage Shift from Fixed Charge in a Gate Oxide: verification in Python

```python
"""
Result under test: fixed oxide charge rho(x) shifts the flat-band voltage by
    dV = -(4 pi / kappa) * integral_0^d x rho(x) dx      (atomic units)
x: distance from the gate; d: oxide thickness; kappa: uniform permittivity.
Flat band: neutral monolayer channel at x = d, no field entering from behind.
For varying kappa the weight x/kappa becomes integral_0^x dx'/kappa(x').
The formula is compared with a finite-volume Poisson solver whose channel
holds Fermi-Dirac holes, and with the Coulomb potential of a point charge.
Most internal quantities are in atomic units; material inputs are rough.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
NM = 1e-9 / BOHR
PER_CM2 = (BOHR * 100) ** 2
EV = 1 / HARTREE
MV_CM = HARTREE / (BOHR * 100) / 1e6
KB = sc.k / sc.e * EV
FOUR_PI = 4 * np.pi

# Rough inputs: Ga2O3 gate oxide on a hole-conducting monolayer
thickness = 10 * NM
kappa = 10.0
gate_work = 5.0 * EV
ionization = 5.3 * EV
hole_mass = 0.5
degeneracy = 2
acceptors = 1e12 * PER_CM2
group_density = 1e12 * PER_CM2
near_gate = 1 * NM
temperature = 300.0
dos = degeneracy * hole_mass / (2 * np.pi)

cells = 1000
h = thickness / cells
x = np.linspace(0, thickness, cells + 1)
x_face = 0.5 * (x[1:] + x[:-1])
uniform = np.full(cells, kappa)
no_charge = np.zeros(cells + 1)


def solve_potential(gate_value, charge, kappa_face, slope, source, k=0.0):
    """Potential at the nodes; charge is areal charge per node.
    At the channel the outgoing flux is slope*potential - source."""
    c = kappa_face / h
    lump = 0.5 * h * kappa_face * k**2
    diagonal = c + lump
    diagonal[:-1] += c[1:] + lump[1:]
    diagonal[-1] += slope
    right = FOUR_PI * charge[1:]
    right[0] += c[0] * gate_value
    right[-1] += source
    bands = np.zeros((3, cells))
    bands[0, 1:] = -c[1:]
    bands[1] = diagonal
    bands[2, :-1] = -c[1:]
    return np.concatenate(([gate_value], solve_banded((1, 1), bands, right)))


def holes(phi, temp=temperature):
    """Hole density and its derivative with respect to potential."""
    kt = KB * temp
    arg = (-phi - ionization) / kt
    return dos * kt * np.logaddexp(0, arg), -dos * expit(arg)


def neutral_potential(temp=temperature):
    return brentq(lambda f: holes(f, temp)[0] - acceptors,
                  -ionization - 1 * EV, -ionization + 1 * EV, xtol=1e-14)


phi_neutral = neutral_potential()
channel_work = -phi_neutral
vfb_clean = gate_work - channel_work


def device(gate_voltage, charge, kappa_face):
    """Newton solution of Poisson's equation with mobile holes."""
    phi_s = phi_neutral
    for _ in range(100):
        p, dp = holes(phi_s)
        phi = solve_potential(gate_voltage - gate_work, charge, kappa_face,
                              -FOUR_PI * dp,
                              FOUR_PI * (p - acceptors - dp * phi_s))
        change = abs(phi[-1] - phi_s)
        phi_s = phi[-1]
        if change < 1e-10:
            return phi
    raise RuntimeError("Newton iteration did not converge")


def voltage_at(hole_density, charge, kappa_face):
    """Gate voltage that produces the requested hole density."""
    def excess(v):
        return holes(device(v, charge, kappa_face)[-1])[0] - hole_density
    return brentq(excess, vfb_clean - 3 * EV, vfb_clean + 3 * EV, xtol=1e-12)


# Test: arbitrary sign-changing profile, at and away from neutrality
def profile(position):
    s = position / thickness
    return 5 * group_density / thickness * (0.6 + 2 * np.sin(7 * s))


profile_nodes = profile(x) * h
profile_nodes[[0, -1]] *= 0.5
moment = quad(lambda s: s * thickness * profile(s * thickness) * thickness,
              0, 1)[0]
predicted = -FOUR_PI / kappa * moment
rigid_error = 0.0
for target in (0.3 * acceptors, acceptors, 5 * acceptors):
    shift = (voltage_at(target, profile_nodes, uniform)
             - voltage_at(target, no_charge, uniform))
    rigid_error = max(rigid_error, abs(shift / predicted - 1))
# second-order grid error is of order 1e-5 here
assert rigid_error < 2e-4
assert abs(voltage_at(acceptors, no_charge, uniform) - vfb_clean) < 1e-8


# Test: varying permittivity needs the generalized weight
def kappa_of(s):
    return 6 + 8 * s**2


def weight(s):
    return quad(lambda t: thickness / kappa_of(t), 0, s)[0]


graded = kappa_of(x_face / thickness)
general = -FOUR_PI * quad(
    lambda s: weight(s) * profile(s * thickness) * thickness, 0, 1)[0]
plain = -FOUR_PI * weight(1.0) / thickness * moment
graded_shift = (voltage_at(acceptors, profile_nodes, graded)
                - voltage_at(acceptors, no_charge, graded))
assert abs(graded_shift / general - 1) < 2e-4
assert abs(graded_shift / plain - 1) > 0.05

# Test: plane integral of a point charge plus its image in the gate
point_error = 0.0
for z in (0.1, 0.45, 0.9):
    def plane_integrand(r, z=z):
        a = np.hypot(r, 1 - z)
        b = np.hypot(r, 1 + z)
        return 2 * np.pi * r * 4 * z / (a * b * (a + b)) / kappa
    value = (quad(plane_integrand, 0, 1, limit=200)[0]
             + quad(plane_integrand, 1, np.inf, limit=200)[0])
    point_error = max(point_error, abs(value / (FOUR_PI * z / kappa) - 1))
assert point_error < 1e-6

# Worked example: three groups of equal areal density
sheet_gate = no_charge.copy()
sheet_gate[round(near_gate / h)] = group_density
bulk = np.full(cells + 1, group_density / cells)
bulk[[0, -1]] *= 0.5
sheet_channel = no_charge.copy()
sheet_channel[-1] = group_density
all_charge = sheet_gate + bulk + sheet_channel
centroids = np.array([near_gate, thickness / 2, thickness])
group_shifts = -FOUR_PI / kappa * group_density * centroids
total_shift = group_shifts.sum()
for nodes, expected in zip((sheet_gate, bulk, sheet_channel), group_shifts):
    found = voltage_at(acceptors, nodes, uniform) - vfb_clean
    assert abs(found - expected) < 1e-7
vfb_solver = voltage_at(acceptors, all_charge, uniform)
assert abs(vfb_solver - vfb_clean - total_shift) < 1e-7

# Test: SI evaluation of the same shift
si_shift = -sc.e * 1e16 * (1e-9 + 5e-9 + 10e-9) / (sc.epsilon_0 * kappa)
assert abs(si_shift / (total_shift * HARTREE) - 1) < 1e-7

# Test: equal first moments, unequal gate charges
half_way = no_charge.copy()
half_way[cells // 2] = 2 * group_density
v_half = voltage_at(acceptors, half_way, uniform)
v_full = voltage_at(acceptors, sheet_channel, uniform)
assert abs(v_half - v_full) < 1e-8
for v, nodes in ((v_half, half_way), (v_full, sheet_channel)):
    phi = device(v, nodes, uniform)
    gate_charge = kappa * (phi[0] - phi[1]) / h / FOUR_PI
    assert abs(gate_charge / -nodes.sum() - 1) < 1e-4

phi_example = device(vfb_solver, all_charge, uniform)
fields = -np.diff(phi_example) / h
peak_field = np.max(np.abs(fields))

# Lateral fluctuations from randomly placed unit charges
kappa_back = 3.9
standoff = 0.3 * NM


def kernel(k, z, response):
    """Channel potential at wave number k for a unit charge at height z."""
    t = np.tanh(k * thickness)
    ratio = ((np.exp(-k * (thickness - z)) - np.exp(-k * (thickness + z)))
             / (1 + np.exp(-2 * k * thickness)))
    return FOUR_PI * ratio / (k * (kappa + kappa_back * t)
                              + FOUR_PI * response * t)


response_neutral = -holes(phi_neutral)[1]
for kd in (0.3, 2.0, 6.0):
    for response in (0.0, response_neutral):
        k = kd / thickness
        point = no_charge.copy()
        point[600] = 1.0
        numeric = solve_potential(0.0, point, uniform,
                                  kappa_back * k + FOUR_PI * response,
                                  0.0, k)[-1]
        assert abs(numeric / kernel(k, x[600], response) - 1) < 1e-3

k_grid = np.geomspace(1e-5 / thickness, 15 / standoff, 3000)


def potential_rms(response):
    def variance(z):
        return trapezoid(k_grid * kernel(k_grid, z, response)**2,
                         k_grid) / (2 * np.pi)
    depths = np.linspace(0, thickness - standoff, 201)
    bulk_mean = trapezoid([variance(z) for z in depths], depths) / depths[-1]
    return np.sqrt(group_density * (variance(near_gate) + bulk_mean
                                    + variance(thickness - standoff)))


rms_bare = potential_rms(0.0)
rms_screened = potential_rms(response_neutral)
gh_x, gh_w = np.polynomial.hermite.hermgauss(60)


def mean_holes(phi):
    values = holes(phi + np.sqrt(2) * rms_screened * gh_x)[0]
    return np.dot(gh_w, values) / np.sqrt(np.pi)


disorder_shift = brentq(lambda f: mean_holes(f) - acceptors,
                        phi_neutral - 1 * EV,
                        phi_neutral + 1 * EV) - phi_neutral

# Other neglected effects
layer = 1 * NM
kappa_layer = 4.0
edge = thickness - layer


def layered_weight(position):
    return (np.minimum(position, edge) / kappa
            + np.maximum(position - edge, 0) / kappa_layer)


layered_shift = -FOUR_PI * np.dot(all_charge, layered_weight(x))
layered_faces = np.where(x_face < edge, kappa, kappa_layer)
layered_solver = voltage_at(acceptors, all_charge, layered_faces) - vfb_clean
assert abs(layered_solver - layered_shift) < 1e-6

capacitance = kappa / (FOUR_PI * thickness)
trap_density = 1e12
trap_window = 0.1
trap_shift = trap_density * trap_window * PER_CM2 / capacitance
back_thickness = 300 * NM
back_voltage = 1 * EV
back_shift = kappa_back * back_voltage / back_thickness * thickness / kappa
hot = 400.0
hot_shift = neutral_potential(hot) - phi_neutral
breakdown = 5.0

oxide_affinity = 4.0 * EV
oxide_mass = 0.3
kappa_optical = 3.6
barrier = gate_work - oxide_affinity
barrier_path = barrier - (phi_example - phi_example[0])
assert np.all(barrier_path > 0)
wkb = 2 * trapezoid(np.sqrt(2 * oxide_mass * barrier_path), x)
lowering = np.sqrt(abs(fields[0]) / kappa_optical)
richardson = (FOUR_PI * oxide_mass * sc.m_e * sc.k**2 * sc.e
              / sc.h**3 / 1e4)
emission = richardson * temperature**2 * np.exp(
    -(barrier - lowering) / (KB * temperature))


def show(label, value, unit="", digits=".4f"):
    print(f"{label}: {value:{digits}} {unit}".rstrip())


print("INPUTS (rough, Ga2O3 oxide on a hole-conducting monolayer)")
show("oxide thickness", thickness / NM, "nm", ".1f")
show("oxide permittivity", kappa, "", ".1f")
show("each charge group", group_density / PER_CM2, "e/cm2", ".2e")
show("near-gate sheet distance", near_gate / NM, "nm", ".1f")
show("gate work function", gate_work * HARTREE, "eV", ".2f")
show("channel ionization energy", ionization * HARTREE, "eV", ".2f")
show("hole mass", hole_mass, "m_e", ".2f")
show("spin-valley degeneracy", degeneracy, "", "d")
show("channel acceptors", acceptors / PER_CM2, "cm^-2", ".2e")
show("temperature", temperature, "K", ".0f")
print("RESULTS")
show("oxide capacitance",
     capacitance * sc.e / (PER_CM2 * HARTREE) * 1e6, "uF/cm2")
show("neutral channel work function", channel_work * HARTREE, "eV")
show("flat band without oxide charge", vfb_clean * HARTREE, "V")
for name, part in zip(("near-gate sheet", "uniform bulk", "channel sheet"),
                      group_shifts):
    show("shift from " + name, part * HARTREE, "V")
show("total shift", total_shift * HARTREE, "V")
show("total shift, atomic units", total_shift, "hartree/e", ".6f")
show("flat band with charge, solver", vfb_solver * HARTREE, "V")
show("peak oxide field at flat band", peak_field * MV_CM, "MV/cm", ".3f")
print("TESTS")
show("test profile: predicted shift", predicted * HARTREE, "V", ".5f")
show("largest relative error, 3 densities", rigid_error, "", ".1e")
show("point-charge relative error", point_error, "", ".1e")
show("graded oxide: solver shift", graded_shift * HARTREE, "V", ".5f")
show("graded oxide: general weight", general * HARTREE, "V", ".5f")
show("graded oxide: plain distance", plain * HARTREE, "V", ".5f")
print("NEGLECTED EFFECTS (rough inputs)")
show("charge standoff for fluctuations", standoff / NM, "nm", ".1f")
show("rms potential, unscreened", rms_bare * HARTREE, "V", ".3f")
show("rms potential, linearly screened", rms_screened * HARTREE, "V", ".3f")
show("estimated disorder shift", disorder_shift * HARTREE, "V", ".3f")
print(f"interlayer at channel: {layer / NM:.1f} nm, kappa {kappa_layer:.1f}")
show("extra shift from interlayer",
     (layered_shift - total_shift) * HARTREE, "V", ".3f")
show("shift change if kappa is 10% larger",
     total_shift * (1 / 1.1 - 1) * HARTREE, "V", ".3f")
print(f"traps: {trap_density:.1e} /(cm2 eV) over {trap_window:.1f} eV")
show("trap shift, magnitude", trap_shift * HARTREE, "V", ".3f")
print(f"back gate: {back_voltage * HARTREE:.1f} V across "
      f"{back_thickness / NM:.0f} nm, kappa {kappa_back:.1f}")
show("back-gate shift, magnitude", back_shift * HARTREE, "V", ".3f")
show(f"flat-band change at {hot:.0f} K", hot_shift * HARTREE, "V", ".3f")
show("rough breakdown field", breakdown, "MV/cm", ".1f")
show("peak field / breakdown", peak_field * MV_CM / breakdown, "", ".2f")
print(f"oxide: affinity {oxide_affinity * HARTREE:.1f} eV, "
      f"mass {oxide_mass:.1f} m_e, optical kappa {kappa_optical:.1f}")
show("gate electron barrier", barrier * HARTREE, "eV", ".2f")
show("WKB exponent at gate Fermi energy", wkb, "", ".1f")
show("image-force barrier lowering", lowering * HARTREE, "eV", ".3f")
show("thermionic current from gate", emission, "A/cm2", ".1e")
print("every check passed")
```

Output:

```
INPUTS (rough, Ga2O3 oxide on a hole-conducting monolayer)
oxide thickness: 10.0 nm
oxide permittivity: 10.0
each charge group: 1.00e+12 e/cm2
near-gate sheet distance: 1.0 nm
gate work function: 5.00 eV
channel ionization energy: 5.30 eV
hole mass: 0.50 m_e
spin-valley degeneracy: 2
channel acceptors: 1.00e+12 cm^-2
temperature: 300 K
RESULTS
oxide capacitance: 0.8854 uF/cm2
neutral channel work function: 5.2588 eV
flat band without oxide charge: -0.2588 V
shift from near-gate sheet: -0.0181 V
shift from uniform bulk: -0.0905 V
shift from channel sheet: -0.1810 V
total shift: -0.2895 V
total shift, atomic units: -0.010640 hartree/e
flat band with charge, solver: -0.5484 V
peak oxide field at flat band: 0.543 MV/cm
TESTS
test profile: predicted shift: -0.10080 V
largest relative error, 3 densities: 8.9e-06
point-charge relative error: 6.7e-16
graded oxide: solver shift: -0.15800 V
graded oxide: general weight: -0.15800 V
graded oxide: plain distance: -0.12470 V
NEGLECTED EFFECTS (rough inputs)
charge standoff for fluctuations: 0.3 nm
rms potential, unscreened: 0.092 V
rms potential, linearly screened: 0.043 V
estimated disorder shift: 0.026 V
interlayer at channel: 1.0 nm, kappa 4.0
extra shift from interlayer: -0.028 V
shift change if kappa is 10% larger: 0.026 V
traps: 1.0e+12 /(cm2 eV) over 0.1 eV
trap shift, magnitude: 0.018 V
back gate: 1.0 V across 300 nm, kappa 3.9
back-gate shift, magnitude: 0.013 V
flat-band change at 400 K: 0.024 V
rough breakdown field: 5.0 MV/cm
peak field / breakdown: 0.11
oxide: affinity 4.0 eV, mass 0.3 m_e, optical kappa 3.6
gate electron barrier: 1.00 eV
WKB exponent at gate Fermi energy: 51.1
image-force barrier lowering: 0.147 eV
thermionic current from gate: 1.5e-08 A/cm2
every check passed
```
